# Branching of ferroelastic twins near a rigid interface: test program

```python
"""Branching of twins near a rigid face.
Result under test: the least energy per face area of twins of length L is
    G = C (mu s^2)^(1/3) gamma^(2/3) L^(1/3),   C_low <= C <= C_up,
and the interior twin width scales as Lam = (gamma L^2/(mu s^2))^(1/3).
Symbols: x distance from the rigid face, y across the twins, u(x,y) displacement,
u_y = +s or -s in the twins, mu shear modulus, gamma wall energy per area,
p period of the pattern (two twins), w = p/2 twin width.
Reduced units set mu s^2 = gamma = 1; then Lam = L^(2/3).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar, brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import zeta

# ---------- geometry of a1/a2 twins: shear and bound charge ----------
n_dir = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
t_dir = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
x_dir = np.array([0.0, 0.0, 1.0])
s = 0.01
strain1, strain2 = np.diag([s, 0, 0]), np.diag([0, s, 0])
deviation = strain1 - (strain1 + strain2) / 2
shear = 2 * n_dir @ deviation @ t_dir
assert abs(shear - s) < 1e-14
assert abs(n_dir @ deviation @ n_dir) < 1e-14
assert abs(t_dir @ deviation @ t_dir) < 1e-14
jump_P = np.array([1.0, -1.0, 0.0])            # in units of the polarization
assert abs(jump_P @ (n_dir + 0.1 * x_dir)) < 1e-14   # tilt toward x: no charge
assert abs(jump_P @ (n_dir + 0.1 * t_dir)) > 0.1     # tilt toward t: charge

# ---------- one branching cell, energy from the field on a grid ----------
cell_len, nx, ny = 1.7, 400, 2000
y = np.arange(ny + 1) / ny
t = np.linspace(0, 1, nx + 1)[:, None]
field = np.minimum(np.minimum(y, 1 - y), (1 - t) / 2 + abs(y - 0.5))
u_x = np.diff(field, axis=0) * nx / cell_len
cell_grid = 0.5 * np.mean(u_x[:, :-1] ** 2) * cell_len
cell_formula = 1 / (32 * cell_len)
assert abs(cell_grid / cell_formula - 1) < 0.01      # first-order grid error
slopes = np.diff(field[nx // 2 + 7]) * ny
assert np.mean(abs(abs(slopes) - 1) < 1e-6) > 0.99
signs = np.sign(slopes[abs(slopes) > 1e-6])
walls = int(np.sum(signs != np.roll(signs, 1)))
assert walls == 4
assert np.allclose(field[0], np.minimum(y, 1 - y))
assert np.allclose(field[-1], np.minimum(np.minimum(y, 1 - y), abs(y - 0.5)))

# ---------- slice inequality <u^2> >= s^2/(12 n^2) ----------
def slice_ratio(pieces):
    """<u^2> * 12 n^2 / s^2 for a zero-mean zigzag with the given piece lengths."""
    pieces = pieces / pieces.sum()
    nodes = np.concatenate([[0], np.cumsum(pieces)])
    steps = pieces * (-1.0) ** np.arange(len(pieces))
    heights = np.concatenate([[0], np.cumsum(steps)])
    grid = (np.arange(40000) + 0.5) / 40000
    u = np.interp(grid, nodes, heights)
    return np.mean((u - u.mean()) ** 2) * 12 * len(pieces) ** 2

rng = np.random.default_rng(3)
random_ratios = [slice_ratio(rng.random(k) + 0.05) for k in rng.integers(2, 15, 200)]
assert min(random_ratios) > 1 - 1e-4
assert abs(slice_ratio(np.ones(8)) - 1) < 1e-4

# ---------- lower bound constant ----------
A = 1 / 24
C_low = 3 * (np.pi * np.sqrt(A) / 2) ** (2 / 3)
assert abs(quad(lambda v: np.sqrt((1 - v) / v), 0, 1)[0] - np.pi / 2) < 1e-6
# Ritz minimum of int_0^1 (A w'^2 + 1/w) dx with x = z^3, w = z^2 q(z^2)
gz, gw = np.polynomial.legendre.leggauss(60)
gz, gw = (gz + 1) / 2, gw / 2

def profile_energy(coef):
    q = sum(c * gz ** (2 * k) for k, c in enumerate(coef))
    zq = sum(2 * k * c * gz ** (2 * k) for k, c in enumerate(coef))
    if q.min() <= 0:
        return 1e6
    return gw @ (A * (2 * q + zq) ** 2 / 3 + 3 / q)

ritz = minimize(profile_energy, [2.0, 0, 0, 0, 0, 0], method="BFGS").fun
assert abs(ritz / C_low - 1) < 2e-4

# ---------- cascade: free minimization against the closed form ----------
def series_T(count):
    i = np.arange(count)
    return np.sum(2.0 ** -i * np.sqrt(2.0 ** (i + 1) - 1))

def constant_up(count):
    return 3 * (series_T(count) / (2 * np.sqrt(2))) ** (2 / 3)

C_up = constant_up(100)
GEN = 14

def cascade_parts(params, L):
    p0, lengths = np.exp(params[0]), np.exp(params[1:])
    p = p0 * 0.5 ** np.arange(len(lengths))
    surface = np.sum(4 * lengths / p) + 2 * (L - lengths.sum()) / p0
    return surface, np.sum(p ** 2 / (32 * lengths))

def free_minimum(L):
    start = np.log(np.concatenate([[L ** (2 / 3)], 0.2 * L * 2.0 ** (-1.5 * np.arange(GEN))]))
    res = minimize(lambda v: sum(cascade_parts(v, L)), start, method="BFGS")
    surface, elastic = cascade_parts(res.x, L)
    return np.exp(res.x[0]), np.exp(res.x[1:]), surface, elastic

pA, lenA, surfA, elasA = free_minimum(1.0)
pB, lenB, surfB, elasB = free_minimum(8.0)
G_A, G_B = surfA + elasA, surfB + elasB
assert abs(G_A / constant_up(GEN) - 1) < 1e-4
assert lenA.sum() < 1
i6 = np.arange(6)
len_formula = pA ** 1.5 * 2.0 ** -i6 / (8 * np.sqrt(2.0 ** (i6 + 1) - 1))
assert np.allclose(lenA[:6], len_formula, rtol=0.02)
exp_energy = np.log(G_B / G_A) / np.log(8)
exp_width = np.log(pB / pA) / np.log(8)
assert abs(exp_energy - 1 / 3) < 1e-3 and abs(exp_width - 2 / 3) < 5e-3
surface_share = surfA / G_A
assert abs(surface_share - 2 / 3) < 2e-3
assert C_low < G_A < C_up * 1.0001
n_interior = 2 / pA
assert elasA > 1 / (24 * n_interior ** 2)
assert 1 / np.sqrt(24 * C_up) < n_interior < 2 * C_up

# ---------- elastic closing layer of straight twins at the face ----------
odd = np.arange(1, 4001, 2)

def layer_coefficient(stiffness_ratio=np.inf):
    """Layer energy / (mu s^2 p); strip of depth p/2; ratio = substrate/crystal."""
    c = 1 / np.tanh(np.pi * np.minimum(odd, 100))
    factor = c if np.isinf(stiffness_ratio) else c * stiffness_ratio / (c + stiffness_ratio)
    return np.sum(2 / np.pi ** 3 / odd ** 3.0 * factor)

deep_layer = 7 * zeta(3) / (4 * np.pi ** 3)
assert abs(layer_coefficient() / deep_layer - 1) < 0.005
my, mx = 128, 64
tri = 0.25 - abs(np.arange(my) / my - 0.5)
ring = diags([-1, 2, -1], [-1, 0, 1], shape=(my, my)).tolil()
ring[0, my - 1] = ring[my - 1, 0] = -1
line = diags([-1, 2, -1], [-1, 0, 1], shape=(mx - 1, mx - 1))
lap = kron(line, identity(my)) + kron(identity(mx - 1), ring)
rhs = np.zeros((mx - 1, my))
rhs[0] = tri
v = np.vstack([tri, spsolve(lap.tocsc(), rhs.ravel()).reshape(mx - 1, my), np.zeros(my)])
row_weight = np.ones(mx + 1)
row_weight[[0, -1]] = 0.5
layer_grid = 0.5 * np.sum(np.diff(v, axis=0) ** 2)
layer_grid += 0.5 * np.sum(row_weight[:, None] * (v - np.roll(v, 1, axis=1)) ** 2)
assert abs(layer_grid / layer_coefficient() - 1) < 0.01   # grid error

# ---------- example: rough values in the regime of barium titanate ----------
mu, gamma, L = 60e9, 3e-3, 100e-6          # Pa, J/m^2, m
k15, wall_thickness, T = 0.5, 5e-9, 300.0  # rough coupling, m, K
ms = mu * s ** 2
len_c = gamma / ms
Lam = (len_c * L ** 2) ** (1 / 3)
scale_G = gamma * L / Lam
G_hard, G_floor = C_up * scale_G, C_low * scale_G
w_hard = 3 * gamma * L / G_hard
p_hard = 2 * w_hard

def cell_lengths(p0, count):
    i = np.arange(count)
    return p0 ** 1.5 / np.sqrt(len_c) * 2.0 ** -i / (8 * np.sqrt(2.0 ** (i + 1) - 1))

len_hard = cell_lengths(p_hard, 60)
assert len_hard.sum() < L

def soft_energy(p0, length, count, coef):
    """Cascade of count generations closed by an elastic layer at the face."""
    ell = cell_lengths(p0, count)
    p = p0 * 0.5 ** np.arange(count)
    p_end = p0 * 0.5 ** count
    depth = p_end / 2
    cells = np.sum(4 * gamma * ell / p + ms * p ** 2 / (32 * ell))
    straight = 2 * gamma * (length - ell.sum() - depth) / p0
    return straight + cells + 2 * gamma * depth / p_end + ms * coef * p_end

def soft_minimum(length, counts, coef):
    best = None
    unit = (len_c * length ** 2) ** (1 / 3)
    for count in counts:
        res = minimize_scalar(lambda q: soft_energy(np.exp(q), length, count, coef),
                              bounds=(np.log(1e-3 * unit), np.log(50 * unit)),
                              method="bounded", options={"xatol": 1e-9})
        if best is None or res.fun < best[0]:
            best = (res.fun, np.exp(res.x), count)
    return best

rigid, equal = layer_coefficient(), layer_coefficient(1.0)
G_soft, p_soft, N_soft = soft_minimum(L, range(30), rigid)
G_equal, p_equal, N_equal = soft_minimum(L, range(30), equal)
G_plain, p_plain, _ = soft_minimum(L, [0], rigid)
assert cell_lengths(p_soft, N_soft).sum() + p_soft / 2 ** (N_soft + 1) < L
assert G_equal < G_soft < G_hard and G_soft < G_plain
assert abs(G_plain / (2 * np.sqrt(2 * deep_layer * ms * gamma * L)) - 1) < 0.005
exp_plain = np.log(soft_minimum(10 * L, [0], rigid)[0] / G_plain) / np.log(10)
exp_soft = np.log(soft_minimum(10 * L, range(30), rigid)[0] / G_soft) / np.log(10)
far1 = soft_minimum(1e5 * L, range(40), rigid)
far2 = soft_minimum(1e6 * L, range(40), rigid)
exp_far = np.log(far2[0] / far1[0]) / np.log(10)
assert abs(exp_plain - 0.5) < 1e-3
assert abs(exp_far - 1 / 3) < 0.005 and abs(exp_far - 1 / 3) < abs(exp_soft - 1 / 3)
finest = p_soft / 2 ** (N_soft + 1)
finest_far = far2[1] / 2 ** (far2[2] + 1)
assert 0.4 < finest_far / finest < 2.5     # generations are whole numbers

def excess(q):
    length = np.exp(q)
    hard = C_up * (ms * gamma ** 2 * length) ** (1 / 3)
    return np.log(soft_minimum(length, [0], rigid)[0] / hard)

L_cross = np.exp(brentq(excess, np.log(1e-8), np.log(1e-2)))
assert L_cross < L

ell_soft = cell_lengths(p_soft, N_soft)
tilts = p_soft * 0.5 ** np.arange(N_soft) / (4 * ell_soft)
tilt_max = tilts.max()
area_excess = np.sqrt(1 + tilt_max ** 2) - 1
active = (t_dir @ np.array([1.0, 0, 0])) ** 2
piezo_factor = (1 + active * k15 ** 2 / (1 - k15 ** 2)) ** (1 / 3)
wander = np.sqrt(constants.k * T / (2 * np.pi * gamma) * np.log(L / wall_thickness))

# ---------- output ----------
um, nm, mJ = 1e6, 1e9, 1e3
print(f"cell elastic energy, grid / formula: {cell_grid / cell_formula:.4f}")
print(f"walls per period inside a branching cell: {walls}")
print(f"smallest slice ratio, 200 random zigzags: {min(random_ratios):.4f}")
print(f"lower constant C_low: {C_low:.4f}; Ritz value: {ritz:.4f}")
print(f"series T: {series_T(100):.4f}; upper constant C_up: {C_up:.4f}")
print(f"free minimum, {GEN} generations: {G_A:.4f}; closed form: {constant_up(GEN):.4f}")
print(f"exponent of energy (free minimization): {exp_energy:.4f}")
print(f"exponent of interior width (free minimization): {exp_width:.4f}")
print(f"surface share of energy: {surface_share:.4f}")
print(f"interior width / Lam in cascade: {3 / C_up:.4f}")
print(f"bounds on interior spacing / Lam: {1 / (2 * C_up):.3f} to {np.sqrt(24 * C_up):.2f}")
print(f"closing layer / (mu s^2 p): series {rigid:.5f}, grid {layer_grid:.5f}")
print(f"same for a deep crystal: {deep_layer:.5f}")
print(f"input twin shear s: {s:.3f}; shear modulus: {mu / 1e9:.0f} GPa")
print(f"input wall energy: {gamma * mJ:.1f} mJ/m^2; twin length L: {L * um:.0f} um")
print(f"mu s^2: {ms / 1e6:.2f} MJ/m^3; gamma/(mu s^2): {len_c * nm:.3f} nm")
print(f"length Lam: {Lam * um:.3f} um; gamma L/Lam: {scale_G * mJ:.1f} mJ/m^2")
print(f"hard wells, trial cascade: interior twin width {w_hard * um:.3f} um")
print(f"hard wells: cascade energy {G_hard * mJ:.1f} mJ/m^2")
print(f"hard wells: rigorous floor {G_floor * mJ:.1f} mJ/m^2")
print(f"interior spacing bounds: {Lam / (2 * C_up) * um:.3f} to {Lam * np.sqrt(24 * C_up) * um:.2f} um")
print("first four cell lengths of trial cascade: " + ", ".join(f"{v * um:.2f}" for v in len_hard[:4]) + " um")
print(f"branched depth of trial cascade: {len_hard.sum() * um:.1f} um; straight part: {(L - len_hard.sum()) * um:.1f} um")
print(f"unbranched twins: width {p_plain / 2 * um:.3f} um, energy {G_plain * mJ:.1f} mJ/m^2")
print(f"hard trial cascade beats unbranched twins above L = {L_cross * um:.2f} um")
print(f"elastic wells, trial cascade: {N_soft} generations, energy {G_soft * mJ:.1f} mJ/m^2")
print(f"elastic wells, trial cascade: interior width {p_soft / 2 * um:.3f} um, finest width {finest * nm:.1f} nm")
print(f"energy change of trial cascade from elastic wells: {100 * (G_soft / G_hard - 1):.1f} %")
print(f"finest width of trial cascade at one million times L: {finest_far * nm:.1f} nm")
print(f"energy exponent L to 10 L: unbranched {exp_plain:.4f}, trial cascade with elastic wells {exp_soft:.4f}")
print(f"energy exponent 1e5 L to 1e6 L, trial cascade with elastic wells: {exp_far:.4f}")
print(f"equally stiff substrate, trial cascade: {N_equal} generations, energy {G_equal * mJ:.1f} mJ/m^2")
print(f"equally stiff substrate, trial cascade: interior width {p_equal / 2 * um:.3f} um")
print(f"energy change of trial cascade, equally stiff against rigid: {100 * (G_equal / G_soft - 1):.1f} %")
print(f"largest wall tilt in trial cascade: {tilt_max:.4f} rad (slope); area excess {100 * area_excess:.2f} %")
print(f"input wall thickness: {wall_thickness * nm:.0f} nm; share of finest width of trial cascade {100 * wall_thickness / finest:.1f} %")
print(f"input piezoelectric coupling k15: {k15:.2f}; energy rise at most {100 * (piezo_factor - 1):.1f} %")
print(f"thermal wandering of a free wall at {T:.0f} K: {wander * nm:.2f} nm")
print("all assertions hold")
```

Running it gives:

```
cell elastic energy, grid / formula: 0.9992
walls per period inside a branching cell: 4
smallest slice ratio, 200 random zigzags: 1.0166
lower constant C_low: 1.4054; Ritz value: 1.4054
series T: 4.2101; upper constant C_up: 3.9110
free minimum, 14 generations: 3.8876; closed form: 3.8876
exponent of energy (free minimization): 0.3333
exponent of interior width (free minimization): 0.6667
surface share of energy: 0.6667
interior width / Lam in cascade: 0.7671
bounds on interior spacing / Lam: 0.128 to 9.69
closing layer / (mu s^2 p): series 0.06809, grid 0.06819
same for a deep crystal: 0.06784
input twin shear s: 0.010; shear modulus: 60 GPa
input wall energy: 3.0 mJ/m^2; twin length L: 100 um
mu s^2: 6.00 MJ/m^3; gamma/(mu s^2): 0.500 nm
length Lam: 1.710 um; gamma L/Lam: 175.4 mJ/m^2
hard wells, trial cascade: interior twin width 1.312 um
hard wells: cascade energy 686.1 mJ/m^2
hard wells: rigorous floor 246.6 mJ/m^2
interior spacing bounds: 0.219 to 16.57 um
first four cell lengths of trial cascade: 23.75, 6.86, 2.24, 0.77 um
branched depth of trial cascade: 34.0 um; straight part: 66.0 um
unbranched twins: width 0.606 um, energy 990.2 mJ/m^2
hard trial cascade beats unbranched twins above L = 11.07 um
elastic wells, trial cascade: 4 generations, energy 625.7 mJ/m^2
elastic wells, trial cascade: interior width 1.305 um, finest width 81.6 nm
energy change of trial cascade from elastic wells: -8.8 %
finest width of trial cascade at one million times L: 100.0 nm
energy exponent L to 10 L: unbranched 0.5000, trial cascade with elastic wells 0.3553
energy exponent 1e5 L to 1e6 L, trial cascade with elastic wells: 0.3338
equally stiff substrate, trial cascade: 2 generations, energy 567.4 mJ/m^2
equally stiff substrate, trial cascade: interior width 1.292 um
energy change of trial cascade, equally stiff against rigid: -9.3 %
largest wall tilt in trial cascade: 0.1072 rad (slope); area excess 0.57 %
input wall thickness: 5 nm; share of finest width of trial cascade 6.1 %
input piezoelectric coupling k15: 0.50; energy rise at most 5.3 %
thermal wandering of a free wall at 300 K: 1.48 nm
all assertions hold
```
